# Raman-Nath diffraction and the extinction of the undiffracted beam: a numerical check

```python
"""Raman-Nath diffraction by a thin sinusoidal phase grating.
Result under test: a plate that multiplies light by exp(i phi sin(K x - W t))
sends the power fraction J_m(phi)^2 into order m, at sin(angle) = m lam/Lambda
and frequency shift m W; order 0 first vanishes at phi = 2.405.
phi = 2 pi dn L/lam: phase amplitude (rad); dn: index amplitude;
L: plate thickness; lam: vacuum wavelength; Lambda = 2 pi/K: sound wavelength;
Q = K^2 L/k, k = 2 pi n/lam: thickness parameter, small for a thin plate.
The example is diamond with rough typical constants. SI units inside.
"""
import math
import numpy as np
from scipy.constants import c
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv


def bessel_series(m, phi):
    """Power series obtained by multiplying two exponential series."""
    return sum((-1)**k * (phi/2)**(m + 2*k)
               / (math.factorial(k)*math.factorial(m + k)) for k in range(40))


def propagate(phi, Q, points=64):
    """Order amplitudes from the paraxial equation, solved in position space."""
    xi = 2*np.pi*np.arange(points)/points
    order = np.fft.fftfreq(points, 1/points)
    second = np.fft.ifft(-(order**2)[:, None]
                         * np.fft.fft(np.eye(points), axis=0), axis=0)
    generator = 0.5j*Q*second + 1j*phi*np.diag(np.sin(xi))
    return np.fft.fft(expm(generator) @ np.ones(points))/points


# Phase factor analysed in space and time: amplitudes and frequency shifts
grid = 2*np.pi*np.arange(64)/64
for phi in (0.5, 1.0, 2.4, 5.0):
    field = np.exp(1j*phi*np.sin(grid[:, None] - grid[None, :]))
    coef = np.fft.fft2(field)/64**2
    for m in range(7):
        assert abs(coef[m, -m] - bessel_series(m, phi)) < 1e-12
        assert abs(coef[-m, m] - (-1)**m*bessel_series(m, phi)) < 1e-12
    diagonal = np.array([abs(coef[m, -m])**2 for m in range(-25, 26)])
    assert abs(diagonal.sum() - 1) < 1e-12
    second_moment = np.sum(np.arange(-25, 26)**2*diagonal)
    assert abs(second_moment - phi**2/2) < 1e-10

# First extinction, found from the period average and from the series


def period_average(phi):
    return quad(lambda u: math.cos(phi*math.sin(u)), 0, math.pi)[0]/math.pi


phi0 = brentq(lambda p: bessel_series(0, p), 2, 2.8, xtol=1e-13)
assert abs(phi0 - brentq(period_average, 2, 2.8, xtol=1e-12)) < 1e-9
assert abs(phi0 - 2.405) < 5e-4
scan = np.linspace(0.001, math.sqrt(8), 400)
averages = np.array([period_average(p) for p in scan])
assert np.all(np.diff(averages) < 0)
assert np.all(averages[scan < phi0 - 0.001] > 0)
J1 = bessel_series(1, phi0)
best = minimize_scalar(lambda p: -bessel_series(1, p)**2,
                       bounds=(1, 2.5), method="bounded")

# Example inputs: rough typical diamond constants and chosen device sizes
lam, n, p11, p12 = 532e-9, 2.42, -0.25, 0.04
density, speed, heat_capacity = 3500.0, 17500.0, 1.8e6
freq, L, height, waist = 100e6, 5e-3, 2e-3, 0.5e-3
pulse, crystal_length = 10e-6, 5e-3
Lambda = speed/freq
K, W = 2*np.pi/Lambda, 2*np.pi*freq
Q = K**2*L/(2*np.pi*n/lam)
dn = phi0*lam/(2*np.pi*L)
strain = 2*dn/(n**3*abs(p11))
exact_dn = (1/n**2 + p11*strain)**-0.5 - n
assert abs(exact_dn/dn - 1) < 1e-3
stress = density*speed**2*strain
intensity = 0.5*density*speed**3*strain**2
# Energy flux = -(stress)(particle velocity), averaged over one period
displacement = strain/K
flux = np.mean(-(density*speed**2*K*displacement*np.cos(grid))
               * (-W*displacement*np.cos(grid)))
assert abs(flux/intensity - 1) < 1e-10
power = intensity*L*height
heating = power*pulse/(L*height*crystal_length*heat_capacity)

# Far field of a Gaussian beam: angles and powers of the separate orders
samples, window = 8192, 8e-3
x = (np.arange(samples) - samples/2)*window/samples
beam = np.exp(-(x/waist)**2 + 1j*phi0*np.sin(K*x))
far = np.abs(np.fft.fft(beam))**2
far /= far.sum()
sine = lam*np.fft.fftfreq(samples, window/samples)
for m in range(-4, 5):
    chosen = np.abs(sine - m*lam/Lambda) < 0.5*lam/Lambda
    share = far[chosen].sum()
    assert abs(share - bessel_series(abs(m), phi0)**2) < 1e-9
    if m != 0:
        centre = np.sum(far[chosen]*sine[chosen])/share
        assert abs(centre - m*lam/Lambda) < 1e-8
divergence = lam/(np.pi*waist)

# Finite thickness: first correction and its size
for phi in (1.0, phi0, 4.0):
    small = propagate(phi, 0.01)[0]
    assert abs(small.imag/(0.01*phi*jv(1, phi)/12) - 1) < 5e-3
for m in range(1, 4):
    change = [abs(propagate(phi0, q)[m])**2 - bessel_series(m, phi0)**2
              for q in (0.01, 0.02)]
    assert abs(change[1]/change[0] - 4) < 0.05
thin_leak = (Q*phi0*J1/12)**2
amplitudes = propagate(phi0, Q)
full_leak = abs(amplitudes[0])**2
mesh_shift = abs(full_leak - abs(propagate(phi0, Q, 32)[0])**2)
assert mesh_shift < 1e-9
assert abs(full_leak/thin_leak - 1) < 0.1
worst = max(abs(abs(amplitudes[m])**2 - bessel_series(m, phi0)**2)
            for m in range(6))
thick = abs(propagate(phi0, 10.0)[0])**2
assert thick > 0.5

# Tilted ray and moving sound, by integration along the ray
tilt = 1e-3


def reduction(angle, sound_frequency):
    a = (K*angle - sound_frequency*n/c)*L/2
    return np.sinc(a/np.pi)


for angle, w in ((tilt, 0.0), (0.0, W), (10*tilt, W)):
    ray = quad(lambda z: math.sin(0.7 + (K*angle - w*n/c)*z), -L/2, L/2)[0]
    phase = 2*np.pi*dn/lam*ray
    assert abs(phase - phi0*reduction(angle, w)*math.sin(0.7)) < 1e-9

# Uneven sound: average local leakage over a Gaussian spread of amplitude
spread = 0.05
nodes, weights = np.polynomial.hermite.hermgauss(30)
uneven = np.sum(weights*jv(0, phi0*(1 + math.sqrt(2)*spread*nodes))**2)
uneven /= math.sqrt(np.pi)
assert abs(uneven/(phi0*J1*spread)**2 - 1) < 0.03

# Reflected sound: order 0 from the two travelling waves, averaged in time
echo = 0.05
two_waves = np.sin(grid[:, None] - grid) + echo*np.sin(grid[:, None] + grid)
echo_leak = np.mean(np.abs(np.mean(np.exp(1j*phi0*two_waves), axis=0))**2)
assert abs(echo_leak/((phi0*J1*echo)**2/2) - 1) < 0.03

# Polarization across the sound, and light reflected between the faces
phi_cross = phi0*abs(p12/p11)
cross_leak = bessel_series(0, phi_cross)**2


def face_leak(R):
    """Leakage relative to the direct beam, averaged over plate phase.

    Thin-grating estimate: diffraction inside the plate is left out, although
    it matters for light that crosses the plate repeatedly.
    """
    return sum(R**(2*j)*jv(0, (2*j + 1)*phi0)**2 for j in range(1, 12))


R_bare = ((n - 1)/(n + 1))**2
u = 2*np.pi*np.arange(256)/256
single = np.exp(1j*phi0*np.sin(u))[:, None]
airy = single/(1 - R_bare*single**2*np.exp(1j*u)[None, :])
assert abs(np.mean(np.abs(airy.mean(axis=0))**2) - face_leak(R_bare)) < 1e-10

print(f"First extinction phase amplitude: {phi0:.6f} rad")
print(f"J0 at 2.404 and 2.406: {bessel_series(0, 2.404):.6f}, "
      f"{bessel_series(0, 2.406):.6f}")
print(f"J1 at extinction: {J1:.6f}")
for label, value in (("phi = 1", 1.0), ("extinction", phi0)):
    row = ", ".join(f"{bessel_series(m, value)**2:.5f}" for m in range(5))
    print(f"Power fractions m=0..4, {label}: {row}")
total4 = (bessel_series(0, phi0)**2
          + 2*sum(bessel_series(m, phi0)**2 for m in range(1, 5)))
print(f"Sum over m=-4..4 at extinction: {total4:.6f}")
print(f"Largest first-order fraction: {-best.fun:.4f} at {best.x:.4f} rad")
print(f"Input vacuum wavelength: {lam*1e9:.0f} nm")
print(f"Input refractive index (rough): {n:.2f}")
print(f"Input p11, p12 (rough): {p11:.2f}, {p12:.2f}")
print(f"Input density (rough): {density/1000:.1f} g/cm3")
print(f"Input sound speed (rough): {speed/1000:.1f} km/s")
print(f"Input heat capacity (rough): {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"Input sound frequency: {freq/1e6:.0f} MHz")
print(f"Input plate thickness L: {L*1e3:.1f} mm")
print(f"Input sound column height: {height*1e3:.1f} mm")
print(f"Input light beam radius: {waist*1e3:.1f} mm")
print(f"Input crystal length along sound: {crystal_length*1e3:.1f} mm")
print(f"Input sound pulse length: {pulse*1e6:.0f} us")
print(f"Sound wavelength: {Lambda*1e6:.1f} um")
print(f"Angle of order 1 in air: {math.asin(lam/Lambda)*1e3:.3f} mrad")
print(f"Beam divergence half-angle: {divergence*1e3:.3f} mrad")
print(f"Index amplitude for extinction: {dn:.3e}")
print(f"Strain amplitude: {strain:.3e}")
print(f"Stress amplitude: {stress/1e6:.1f} MPa")
print(f"Acoustic intensity: {intensity/1e6:.2f} W/mm2")
print(f"Acoustic power during pulse: {power:.1f} W")
print(f"Pulse heating if all absorbed: {heating*1e3:.2f} mK")
print(f"Thickness parameter Q: {Q:.4f}")
print(f"Q phi/4 and Q phi^2/6: {Q*phi0/4:.3f}, {Q*phi0**2/6:.3f}")
print(f"Thickness leakage, first formula: {thin_leak:.3e}")
print(f"Thickness leakage, full paraxial: {full_leak:.3e}")
print(f"Mesh shift of leakage, 32 to 64 points: {mesh_shift:.1e}")
print(f"Largest change of any order power, frozen sound: {worst:.2e}")
print(f"Order 0 fraction for a thick plate, Q=10: {thick:.3f}")
print(f"Phase loss at {tilt*1e3:.0f} mrad internal tilt: "
      f"{1 - reduction(tilt, 0):.2e}")
print(f"Phase loss from sound motion in transit: {1 - reduction(0, W):.2e}")
print(f"Leakage, {spread*100:.0f}% rms uneven sound: {uneven:.3e}")
print(f"Leakage, {echo*100:.0f}% amplitude sound echo: {echo_leak:.3e}")
print(f"Phase amplitude, crossed polarization: {phi_cross:.3f} rad")
print(f"Order 0 fraction, crossed polarization: {cross_leak:.3f}")
print(f"Bare face reflectance: {R_bare:.3f}")
print(f"Thin-grating mean leakage, bare faces: {face_leak(R_bare):.2e}")
print(f"Thin-grating mean leakage, 0.5% coated faces: {face_leak(0.005):.1e}")
print(f"Near-field length, if sound were isotropic: {height**2/(4*Lambda)*1e3:.1f} mm")
print("all tests passed")
```

Printed output:

```
First extinction phase amplitude: 2.404826 rad
J0 at 2.404 and 2.406: 0.000429, -0.000610
J1 at extinction: 0.519147
Power fractions m=0..4, phi = 1: 0.58553, 0.19364, 0.01320, 0.00038, 0.00001
Power fractions m=0..4, extinction: 0.00000, 0.26951, 0.18641, 0.03960, 0.00419
Sum over m=-4..4 at extinction: 0.999439
Largest first-order fraction: 0.3386 at 1.8412 rad
Input vacuum wavelength: 532 nm
Input refractive index (rough): 2.42
Input p11, p12 (rough): -0.25, 0.04
Input density (rough): 3.5 g/cm3
Input sound speed (rough): 17.5 km/s
Input heat capacity (rough): 1.8 J/(cm3 K)
Input sound frequency: 100 MHz
Input plate thickness L: 5.0 mm
Input sound column height: 2.0 mm
Input light beam radius: 0.5 mm
Input crystal length along sound: 5.0 mm
Input sound pulse length: 10 us
Sound wavelength: 175.0 um
Angle of order 1 in air: 3.040 mrad
Beam divergence half-angle: 0.339 mrad
Index amplitude for extinction: 4.072e-05
Strain amplitude: 2.299e-05
Stress amplitude: 24.6 MPa
Acoustic intensity: 4.96 W/mm2
Acoustic power during pulse: 49.6 W
Pulse heating if all absorbed: 5.51 mK
Thickness parameter Q: 0.2255
Q phi/4 and Q phi^2/6: 0.136, 0.217
Thickness leakage, first formula: 5.505e-04
Thickness leakage, full paraxial: 5.523e-04
Mesh shift of leakage, 32 to 64 points: 2.3e-16
Largest change of any order power, frozen sound: 1.20e-03
Order 0 fraction for a thick plate, Q=10: 0.992
Phase loss at 1 mrad internal tilt: 1.34e-03
Phase loss from sound motion in transit: 2.68e-05
Leakage, 5% rms uneven sound: 3.867e-03
Leakage, 5% amplitude sound echo: 1.942e-03
Phase amplitude, crossed polarization: 0.385 rad
Order 0 fraction, crossed polarization: 0.928
Bare face reflectance: 0.172
Thin-grating mean leakage, bare faces: 2.58e-03
Thin-grating mean leakage, 0.5% coated faces: 2.2e-06
Near-field length, if sound were isotropic: 5.7 mm
all tests passed
```
